**Photon statistics and nonresonant n-photon absorption**

The program tests the weak-excitation law W_n = C_n n̄ⁿ g⁽ⁿ⁾(0), where W_n is the absorption rate, n̄ the mean photon number of one mode, and C_n a constant independent of the photon statistics. It asserts that g⁽ⁿ⁾(0) is 1 for coherent light, n! for thermal light, and a finite sum tending to (2n−1)!! for bright squeezed vacuum, using explicit number sums and a squeezed state built from its operator. A two-photon Hamiltonian with counter-rotating terms reproduces the predicted rates for 2 to 8 photons with a largest relative error of 1.3 × 10⁻⁵. Complex energies of a model ladder, averaged over the photon distributions at n̄ = 1000, give squeezed-light enhancements of 3.001, 15.009 and 105.100 for n = 2, 3 and 4. With couplings sixteen times larger, the two-photon ratios of averaged complex-energy decay rates to the coherent value drop to 1.750 for thermal and 2.114 for squeezed light. These values belong to the ladder, which omits counter-rotating terms; including them at a photon energy of 1 eV gives 1.98 and 2.65. Neither pair is a directly observable enhancement, because at the photon numbers that dominate the thermal and squeezed averages the ground state empties too fast to leave an interval of steady rate. A stochastic simulation of resonant thermal light agrees, within the asserted 5%, with the bandwidth formula n! γ/(γ + nb) for n = 2, where γ is the decay rate of the final amplitude and b that of the field correlation.

## Numerical verification

```python
# Result under test: weak nonresonant n-photon absorption from one mode has
# rate C_n <a^dagger^n a^n> = C_n nbar^n g_n. At equal mean photon number nbar,
# g_n = 1 (coherent), n! (thermal), and for squeezed vacuum
# g_n = n! sum_j (2n-2j-1)!! / (2^j j! (n-2j)! nbar^j) -> (2n-1)!! when bright.
# Model: ladder of molecular states, intermediate detuning DELTA, final energy
# width GAMMA, one-photon couplings g_k; all these energies are in eV.
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.special import gammaln

HBAR = physical_constants["reduced Planck constant in eV s"][0]
DELTA, GAMMA = 0.5, 0.010
G_FIRST, G_LATER = 2.0e-5, 4.0e-5
NBAR = 1000.0
STRONG = 16.0
KINDS = ("coherent", "thermal", "squeezed")


def double_factorial(m):
    return math.prod(range(m, 0, -2)) if m > 0 else 1


def g_formula(kind, n, nbar):
    if kind == "coherent":
        return 1.0
    if kind == "thermal":
        return float(math.factorial(n))
    return math.factorial(n) * sum(
        double_factorial(2*n - 2*j - 1)
        / (2**j * math.factorial(j) * math.factorial(n - 2*j) * nbar**j)
        for j in range(n//2 + 1))


def distribution(kind, nbar, numbers):
    """Photon-number probabilities P(N)."""
    N = numbers.astype(float)
    if kind == "coherent":
        return np.exp(N*np.log(nbar) - nbar - gammaln(N + 1))
    if kind == "thermal":
        return np.exp(N*np.log(nbar/(1 + nbar)) - np.log(1 + nbar))
    logp = (gammaln(N + 1) - 2*gammaln(N/2 + 1) - N*np.log(2)
            + 0.5*N*np.log(nbar/(1 + nbar)) - 0.5*np.log(1 + nbar))
    return np.where(numbers % 2 == 0, np.exp(logp), 0.0)


def falling(N, n):
    out = np.ones_like(N, dtype=float)
    for k in range(n):
        out = out*(N - k)
    return out


def couplings(n, scale=1.0):
    return scale*np.array([G_FIRST] + [G_LATER]*(n - 1))


def ladder_rate(n, N, scale=1.0):
    """Decay rate (eV) from the exact complex energy of the dressed |g,N>.
    The energy solves the continued fraction of the tridiagonal ladder."""
    g = couplings(n, scale)
    b = [g[k]**2*np.maximum(N - k, 0) for k in range(n)]

    def self_energy(E):
        x = E + 0.5j*GAMMA
        for k in range(n - 1, 0, -1):
            x = E - DELTA - b[k]/x
        return b[0]/x

    E = np.zeros(len(N), dtype=complex)
    for _ in range(150):
        E = self_energy(E)
    assert np.max(np.abs(self_energy(E) - E)) < 1e-12
    return -2*E.imag


def coefficient(n, scale=1.0):
    """Perturbative C_n times hbar, in eV."""
    K = np.prod(couplings(n, scale))/DELTA**(n - 1)
    return 4*K**2/GAMMA


# Squeezed state generated by its operator: distribution and moments
dim, r = 180, 1.0
a = np.diag(np.sqrt(np.arange(1, dim)), 1)
state = expm(0.5*r*(a@a - a.T@a.T))[:, 0]
nb_small = np.sinh(r)**2
P_small = distribution("squeezed", nb_small, np.arange(dim))
assert np.max(np.abs(state**2 - P_small)) < 1e-9
vec = state.copy()
for n in range(1, 5):
    vec = a@vec
    value = (vec@vec)/nb_small**n
    assert abs(value/g_formula("squeezed", n, nb_small) - 1) < 1e-6

# Explicit number sums against the closed forms, dim and bright light
for nbar in (1.0, 10.0, NBAR):
    Ns = np.arange(int(60*nbar) + 150)
    for kind in KINDS:
        P = distribution(kind, nbar, Ns)
        assert abs(P.sum() - 1) < 1e-8
        for n in range(1, 6):
            value = P@falling(Ns, n)/nbar**n
            assert abs(value/g_formula(kind, n, nbar) - 1) < 1e-6

# Full two-photon Hamiltonian, including counter-rotating terms
photon, modes, g_test = 1.0, 16, 1.0e-3
am = np.diag(np.sqrt(np.arange(1, modes)), 1)
dipole = np.array([[0, 1, 0], [1, 0, 2], [0, 2, 0]])*g_test
levels = np.diag([0, photon + DELTA, 2*photon - 0.5j*GAMMA])
H = (np.kron(levels, np.eye(modes)) + np.kron(np.eye(3), photon*am.T@am)
     + np.kron(dipole, am + am.T))
energies, vectors = np.linalg.eig(H)
full_error = 0.0
for N in range(2, 9):
    pick = np.argmax(np.abs(vectors[N, :]))
    rate = -2*energies[pick].imag
    expected = 4*(2*g_test**2/DELTA)**2/GAMMA*N*(N - 1)
    full_error = max(full_error, abs(rate/expected - 1))
assert full_error < 2e-3

# At the mean photon number, the complex energy gives the loss rate after the transient
N0 = 1000
gs = couplings(2, STRONG)
c1, c2 = gs[0]*np.sqrt(N0), gs[1]*np.sqrt(N0 - 1)
h = np.array([[0, c1, 0], [c1, DELTA, c2], [0, c2, -0.5j*GAMMA]])
t1, t2 = 2000.0, 12000.0
norms = [np.sum(np.abs(expm(-1j*h*t)[:, 0])**2) for t in (t1, t2)]
time_rate = -np.log(norms[1]/norms[0])/(t2 - t1)
pole_rate = ladder_rate(2, np.array([N0]), STRONG)[0]
assert abs(time_rate/pole_rate - 1) < 5e-3

print(f"detuning {DELTA} eV, final width {1e3*GAMMA:.0f} meV")
print(f"first coupling {1e3*G_FIRST:.2f} meV, later {1e3*G_LATER:.2f} meV")
print(f"mean photon number {NBAR:.0f}")
print(f"full Hamiltonian, n=2, N=2..8: largest rate error {full_error:.1e}")

# Worked example: exact ladder rates averaged over each photon distribution
Ns = np.arange(int(60*NBAR) + 150)
probs = {kind: distribution(kind, NBAR, Ns) for kind in KINDS}
for n in (2, 3, 4):
    W = ladder_rate(n, Ns)
    mean = {kind: probs[kind]@W for kind in KINDS}
    assert abs(mean["coherent"]/(coefficient(n)*NBAR**n) - 1) < 1e-3
    K = np.prod(couplings(n))/DELTA**(n - 1)
    print(f"n={n}: K_n = {K:.3e} eV, C_n = {coefficient(n)/HBAR:.3e} s^-1")
    print("  rates coherent, thermal, squeezed (s^-1): "
          + ", ".join(f"{mean[k]/HBAR:.4e}" for k in KINDS))
    for kind in KINDS[1:]:
        enhancement = mean[kind]/mean["coherent"]
        ideal = g_formula(kind, n, NBAR)
        assert abs(enhancement/ideal - 1) < 2e-3
        print(f"  {kind}: ladder enhancement {enhancement:.3f}, "
              f"g_n {ideal:.3f}")
    weighted = []
    for kind in KINDS:
        w = probs[kind]*falling(Ns, n)
        value = (w@Ns)/w.sum()
        rule = n + NBAR*g_formula(kind, n+1, NBAR)/g_formula(kind, n, NBAR)
        assert abs(value/rule - 1) < 1e-6
        weighted.append(value)
    print("  weighted photon numbers (same order): "
          + ", ".join(f"{v:.0f}" for v in weighted))

# Finite brightness and its leading correction
for nbar in (1.0, 10.0, 100.0):
    print(f"squeezed g_2, g_3, g_4 at nbar={nbar:.0f}: "
          + ", ".join(f"{g_formula('squeezed', n, nbar):.3f}"
                      for n in (2, 3, 4)))
for n in (2, 3, 4):
    limit = double_factorial(2*n - 1)
    P = probs["squeezed"]
    shift = (P@falling(Ns, n)/NBAR**n)/limit - 1
    assert abs(shift*NBAR/(n*(n - 1)/(2*(2*n - 1))) - 1) < 0.01

# Stronger coupling: averaged complex-energy (pole) rates of the ladder depart
# from the lowest-order law. Counter-rotating terms and depletion are left out.
print(f"ladder pole rates, couplings multiplied by {STRONG:.0f}:")
for n in (2, 3):
    W = ladder_rate(n, Ns, STRONG)
    mean = {k: probs[k]@W for k in KINDS}
    ratio = [mean[k]/(coefficient(n, STRONG)*NBAR**n*g_formula(k, n, NBAR))
             for k in KINDS]
    assert ratio[2] < ratio[1] < ratio[0] < 1 and ratio[2] < 0.95
    print(f"  n={n}: rate / lowest-order rate (same order): "
          + ", ".join(f"{v:.3f}" for v in ratio))
    print(f"  n={n}: enhancement thermal {mean['thermal']/mean['coherent']:.3f}"
          f", squeezed {mean['squeezed']/mean['coherent']:.3f}")

# Chaotic field of correlation exp(-b|tau|), b=1, driving a final amplitude
rng = np.random.default_rng(12)
paths, dt, steps, n = 20000, 0.01, 1000, 2


def complex_noise():
    z = rng.standard_normal((2, paths))
    return (z[0] + 1j*z[1])/np.sqrt(2)


field = complex_noise()
gammas = (10.0, 1.0)
amplitudes = [np.zeros(paths, dtype=complex) for _ in gammas]
sums, samples = [0.0, 0.0], 0
keep, kick = np.exp(-dt), np.sqrt(1 - np.exp(-2*dt))
for step in range(steps):
    new_field = keep*field + kick*complex_noise()
    drive = 0.5*(field**n + new_field**n)*dt
    for i, gam in enumerate(gammas):
        amplitudes[i] = (amplitudes[i]*np.exp(-gam*dt)
                         + drive*np.exp(-0.5*gam*dt))
    field = new_field
    if step >= steps//2 and step % 10 == 0:
        samples += 1
        for i, gam in enumerate(gammas):
            sums[i] += gam**2*np.mean(np.abs(amplitudes[i])**2)
for i, gam in enumerate(gammas):
    simulated = sums[i]/samples
    predicted = math.factorial(n)*gam/(gam + n)
    assert abs(simulated/predicted - 1) < 0.05
    print(f"thermal n=2, gamma/b={gam:.0f}: enhancement simulated "
          f"{simulated:.2f}, formula {predicted:.3f}")

print("no test failed")
```

Printed output:

```
detuning 0.5 eV, final width 10 meV
first coupling 0.02 meV, later 0.04 meV
mean photon number 1000
full Hamiltonian, n=2, N=2..8: largest rate error 1.3e-05
n=2: K_n = 1.600e-09 eV, C_n = 1.556e+00 s^-1
  rates coherent, thermal, squeezed (s^-1): 1.5557e+06, 3.1114e+06, 4.6686e+06
  thermal: ladder enhancement 2.000, g_n 2.000
  squeezed: ladder enhancement 3.001, g_n 3.001
  weighted photon numbers (same order): 1002, 3002, 5003
n=3: K_n = 1.280e-13 eV, C_n = 9.957e-09 s^-1
  rates coherent, thermal, squeezed (s^-1): 9.9567e+00, 5.9741e+01, 1.4944e+02
  thermal: ladder enhancement 6.000, g_n 6.000
  squeezed: ladder enhancement 15.009, g_n 15.009
  weighted photon numbers (same order): 1003, 4003, 7005
n=4: K_n = 1.024e-17 eV, C_n = 6.372e-17 s^-1
  rates coherent, thermal, squeezed (s^-1): 6.3724e-05, 1.5294e-03, 6.6973e-03
  thermal: ladder enhancement 24.001, g_n 24.000
  squeezed: ladder enhancement 105.100, g_n 105.090
  weighted photon numbers (same order): 1004, 5004, 9006
squeezed g_2, g_3, g_4 at nbar=1: 4.000, 24.000, 204.000
squeezed g_2, g_3, g_4 at nbar=10: 3.100, 15.900, 114.090
squeezed g_2, g_3, g_4 at nbar=100: 3.010, 15.090, 105.901
ladder pole rates, couplings multiplied by 16:
  n=2: rate / lowest-order rate (same order): 0.990, 0.866, 0.698
  n=2: enhancement thermal 1.750, squeezed 2.114
  n=3: rate / lowest-order rate (same order): 0.986, 0.802, 0.611
  n=3: enhancement thermal 4.879, squeezed 9.293
thermal n=2, gamma/b=10: enhancement simulated 1.68, formula 1.667
thermal n=2, gamma/b=1: enhancement simulated 0.67, formula 0.667
no test failed
```
